# Why DFT+U leaves the self-interaction energy of hydrogen uncorrected: verification in Python

```python
"""
DFT+U for the hydrogen atom: is it a one-electron self-interaction correction?

Result under test: with E = E_LSDA + (U/2) sum_s n_s (1 - n_s), and a projector p
equal to the occupied LSDA orbital, the total energy is unchanged by U while the
occupied eigenvalue moves by -U/2. For U > 0, any other
single projector, if normalised, can only raise the energy.

Symbols: U effective Hubbard parameter; n_s occupation of p for spin s;
f number of electrons (0..1, all spin up); eps occupied eigenvalue;
zeta exponent of a hydrogenic projector exp(-zeta r).
Internal unit: hartree; printed unit: eV. Fixed nucleus, non-relativistic.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]
XC = "lda,vwn"

# Hubbard pair energy minus double counting, from an explicit sum over pairs
U_s, n_up, n_dn = sp.symbols("U n_up n_dn")
occupations = [n_up, n_dn]
pair_energy = sum(U_s / 2 * occupations[i] * occupations[j]
                  for i in range(2) for j in range(2) if i != j)
n_total = n_up + n_dn
double_counting = U_s * n_total * (n_total - 1) / 2
closed_form = U_s / 2 * sum(n * (1 - n) for n in occupations)
assert sp.expand(pair_energy - double_counting - closed_form) == 0
one_electron = {n_up: 1, n_dn: 0}
assert pair_energy.subs(one_electron) == 0
assert double_counting.subs(one_electron) == 0
slope = sp.diff(pair_energy - double_counting, n_up)
assert sp.simplify(slope - U_s * (sp.Rational(1, 2) - n_up)) == 0

# Basis, integrals and radial grid (all functions are spherical)
exponents = [0.02 * 2.2**k for k in range(16)]
mol = gto.M(atom="H 0 0 0", basis={"H": [[0, [a, 1.0]] for a in exponents]},
            spin=1, verbose=0)
S = mol.intor("int1e_ovlp")
T = mol.intor("int1e_kin")
V = mol.intor("int1e_nuc")
ERI = mol.intor("int2e")
h_core = T + V
grids = dft.gen_grid.Grids(mol)
grids.atom_grid = {"H": (100, 14)}
grids.prune = None
grids.build(with_non0tab=True)
numint = dft.numint.NumInt()


def hydrogenic(zeta):
    """Normalised lowest orbital for nuclear charge zeta, i.e. exp(-zeta r)."""
    return eigh(T + zeta * V, S)[1][:, 0]


def solve(f, U, projector, start):
    """Self-consistent LSDA+U for f spin-up electrons in one orbital."""
    Sp = S @ projector
    dm = f * np.outer(start, start)
    for _ in range(600):
        J = np.einsum("ijkl,kl->ij", ERI, dm)
        _, exc, vxc = numint.nr_uks(mol, grids, XC,
                                    np.array([dm, np.zeros_like(dm)]), hermi=1)
        n = Sp @ dm @ Sp
        fock = h_core + J + vxc[0] + U * (0.5 - n) * np.outer(Sp, Sp)
        eps, orbitals = eigh(fock, S)
        new_dm = f * np.outer(orbitals[:, 0], orbitals[:, 0])
        step = new_dm - dm
        change = np.sqrt(abs(np.trace(step @ S @ step @ S))) / f
        if change < 1e-8:
            break
        dm = dm + 0.5 * step
    else:
        raise RuntimeError("self-consistency not reached")
    core = np.sum(dm * h_core)
    hartree = 0.5 * np.sum(dm * J)
    e_u = 0.5 * U * n * (1 - n)
    return dict(E=core + hartree + float(exc) + e_u, eps=eps[0],
                orb=orbitals[:, 0], n=n, core=core, hartree=hartree,
                xc=float(exc), e_u=e_u)


# Basis quality: exact energy -1/2 and Hartree self-energy 5/16 of exp(-r)
E_exact = -0.5
orb_1s = hydrogenic(1.0)
E_basis = orb_1s @ h_core @ orb_1s
assert abs(E_basis - E_exact) < 1e-5
dm_1s = np.outer(orb_1s, orb_1s)
hartree_1s = 0.5 * np.einsum("ij,ijkl,kl", dm_1s, ERI, dm_1s)
assert abs(hartree_1s - 5 / 16) < 1e-4

# Plain LSDA, checked against the solver of the library
lsda = solve(1.0, 0.0, orb_1s, orb_1s)
phi = lsda["orb"]
reference = dft.UKS(mol)
reference.xc = XC
reference.init_guess = "1e"
reference.conv_tol = 1e-10
E_reference = reference.kernel()
assert abs(E_reference - lsda["E"]) < 1e-5
assert abs(reference.mo_energy[0][0] - lsda["eps"]) < 1e-4
self_energy = lsda["hartree"] + lsda["xc"]
distortion = lsda["core"] - E_exact
assert lsda["E"] - E_exact > 0.01 and self_energy > 0.01

print("HYDROGEN, LSDA")
print(f"Hartree energy in eV: {EV:.6f}")
print(f"exact energy: {E_exact*EV:.4f} eV")
print(f"basis error of exact energy: {(E_basis-E_exact)*EV:.6f} eV")
print(f"LSDA total energy: {lsda['E']*EV:.4f} eV")
print(f"LSDA occupied eigenvalue: {lsda['eps']*EV:.4f} eV")
print(f"Hartree self-energy E_H: {lsda['hartree']*EV:.4f} eV")
print(f"exchange-correlation E_xc: {lsda['xc']*EV:.4f} eV")
print(f"spurious self-energy E_H+E_xc: {self_energy*EV:.4f} eV")
print(f"orbital distortion <h>-E_exact: {distortion*EV:.4f} eV")
print(f"total-energy error: {(lsda['E']-E_exact)*EV:.4f} eV")

# Matched projector, each run started from exp(-r) rather than from phi
U_star = 2 * (lsda["eps"] - E_exact)
print("MATCHED PROJECTOR (U, energy change, eigenvalue, its shift; eV)")
for U in [2 / EV, 4 / EV, 8 / EV, U_star]:
    run = solve(1.0, U, phi, orb_1s)
    dE, shift = run["E"] - lsda["E"], run["eps"] - lsda["eps"]
    assert abs(dE) < 1e-6
    assert abs(shift + U / 2) < 1e-6
    assert abs(abs(run["orb"] @ S @ phi) - 1) < 1e-8
    print(f"U={U*EV:.4f}: dE={abs(dE)*EV:.5f} (abs), "
          f"eps={run['eps']*EV:.4f}, shift={shift*EV:.4f}")
print(f"U* placing eps at the exact energy: {U_star*EV:.4f} eV")
print(f"energy error left at U*: {(run['E']-E_exact)*EV:.4f} eV")

# Mismatched projectors: the energy must rise, but not above the trial bound
U4 = 4 / EV
print("MISMATCHED PROJECTORS exp(-zeta r), U = 4 eV (energies in eV)")
for zeta in [0.7, 1.0, 1.5]:
    p = hydrogenic(zeta)
    n0 = (p @ S @ phi)**2
    bound = 0.5 * U4 * n0 * (1 - n0)
    run = solve(1.0, U4, p, phi)
    rise = run["E"] - lsda["E"]
    assert 1e-7 < rise <= bound + 1e-7
    print(f"zeta={zeta:.1f}: n0={n0:.4f}, n={run['n']:.4f}, "
          f"E_U={run['e_u']*EV:.4f}, rise={rise*EV:.4f}, "
          f"bound={bound*EV:.4f}, "
          f"eps shift={(run['eps']-lsda['eps'])*EV:.4f}")

# Fractional occupation: endpoint slope and integral of the eigenvalue
print("FRACTIONAL OCCUPATION, matched projector (energies in eV)")
nodes, weights = np.polynomial.legendre.leggauss(8)
t_nodes, t_weights = 0.5 * (nodes + 1), 0.5 * weights
half_energy = {}
for label, U in [("U=0", 0.0), ("U=4 eV", U4)]:
    full = solve(1.0, U, phi, phi)
    d = 0.01
    E_1, E_2 = (solve(1 - k * d, U, phi, phi)["E"] for k in (1, 2))
    end_slope = (3 * full["E"] - 4 * E_1 + E_2) / (2 * d)
    assert abs(end_slope - full["eps"]) < 1e-4
    # f = t**3 makes the integrand smooth at small f
    integral = sum(w * 3 * t**2 * solve(t**3, U, phi, phi)["eps"]
                   for t, w in zip(t_nodes, t_weights))
    assert abs(integral - lsda["E"]) < 2e-4
    half_energy[label] = solve(0.5, U, phi, phi)["E"]
    print(f"{label}: E(1/2)={half_energy[label]*EV:.4f}, "
          f"E(1/2)-E(1)/2={(half_energy[label]-full['E']/2)*EV:.4f}")
    print(f"{label}: E(1)={full['E']*EV:.4f}, slope at f=1: "
          f"{end_slope*EV:.3f}, eps(1)={full['eps']*EV:.3f}")
    print(f"{label}: integral of eps from 0 to 1: {integral*EV:.3f}")
half_rise = half_energy["U=4 eV"] - half_energy["U=0"]
assert 1e-4 < half_rise <= U4 / 8 + 1e-7
print(f"rise of E(1/2) due to U: {half_rise*EV:.4f} eV")
print(f"upper limit U/8: {U4/8*EV:.4f} eV")

print("ALL CHECKS PASSED")
```

It prints:

```
HYDROGEN, LSDA
Hartree energy in eV: 27.211386
exact energy: -13.6057 eV
basis error of exact energy: 0.000005 eV
LSDA total energy: -13.0253 eV
LSDA occupied eigenvalue: -7.3192 eV
Hartree self-energy E_H: 8.1192 eV
exchange-correlation E_xc: -7.5667 eV
spurious self-energy E_H+E_xc: 0.5525 eV
orbital distortion <h>-E_exact: 0.0279 eV
total-energy error: 0.5804 eV
MATCHED PROJECTOR (U, energy change, eigenvalue, its shift; eV)
U=2.0000: dE=0.00000 (abs), eps=-8.3192, shift=-1.0000
U=4.0000: dE=0.00000 (abs), eps=-9.3192, shift=-2.0000
U=8.0000: dE=0.00000 (abs), eps=-11.3192, shift=-4.0000
U=12.5730: dE=0.00000 (abs), eps=-13.6057, shift=-6.2865
U* placing eps at the exact energy: 12.5730 eV
energy error left at U*: 0.5804 eV
MISMATCHED PROJECTORS exp(-zeta r), U = 4 eV (energies in eV)
zeta=0.7: n0=0.9348, n=0.9503, E_U=0.0945, rise=0.1074, bound=0.1219, eps shift=-1.8950
zeta=1.0: n0=0.9976, n=0.9983, E_U=0.0033, rise=0.0039, bound=0.0047, eps shift=-1.9489
zeta=1.5: n0=0.8595, n=0.8790, E_U=0.2127, rise=0.2269, bound=0.2416, eps shift=-1.1073
FRACTIONAL OCCUPATION, matched projector (energies in eV)
U=0: E(1/2)=-7.8734, E(1/2)-E(1)/2=-1.3607
U=0: E(1)=-13.0253, slope at f=1: -7.319, eps(1)=-7.319
U=0: integral of eps from 0 to 1: -13.025
U=4 eV: E(1/2)=-7.3734, E(1/2)-E(1)/2=-0.8608
U=4 eV: E(1)=-13.0253, slope at f=1: -9.319, eps(1)=-9.319
U=4 eV: integral of eps from 0 to 1: -13.025
rise of E(1/2) due to U: 0.4999 eV
upper limit U/8: 0.5000 eV
ALL CHECKS PASSED
```
